# Shot noise and shared pulse-energy noise in absorbed photon counts: test program

```python
"""
Result under test: a feature absorbing N photons on average from K independent
pulses has relative count variance 1/N + s^2/K; two disjoint features exposed
by the same pulses have relative covariance s^2/K.
s^2 = (Var(M) - mean(M)) / mean(M)^2 for M photons per pulse; for classical
light s is the relative standard deviation of the pulse energy.
A relative (co)variance is divided by the product of the mean counts.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.signal import convolve2d
from scipy.special import ndtr
from scipy.stats import nbinom, poisson


# ---------- exact joint count distributions from the definition ----------
def one_pulse_joint(photon_pmf, pa, pb):
    """Joint pmf of absorbed counts in two disjoint features, one pulse."""
    size = len(photon_pmf)
    joint = np.zeros((size, size))
    for m, weight in enumerate(photon_pmf):
        for i in range(m + 1):
            for j in range(m - i + 1):
                ways = math.comb(m, i) * math.comb(m - i, j)
                joint[i, j] += (weight * ways * pa**i * pb**j
                                * (1 - pa - pb)**(m - i - j))
    return joint


def count_moments(photon_pmf, pa_list, pb_list):
    """Means, variance of a, covariance (a,b), covariance (a,a+b)."""
    total = np.ones((1, 1))
    for pa, pb in zip(pa_list, pb_list):
        total = convolve2d(total, one_pulse_joint(photon_pmf, pa, pb))
    assert abs(total.sum() - 1) < 1e-10
    i, j = np.indices(total.shape)
    mean_a, mean_b = (total * i).sum(), (total * j).sum()
    var_a = (total * (i - mean_a)**2).sum()
    cov_ab = (total * (i - mean_a) * (j - mean_b)).sum()
    cov_nested = (total * (i - mean_a) * (i + j - mean_a - mean_b)).sum()
    return mean_a, mean_b, var_a, cov_ab, cov_nested


photon_numbers = np.arange(46)
levels = np.array([0.5, 1.0, 1.7])
level_prob = np.array([0.35, 0.41, 0.24])
level_mean = level_prob @ levels
energy_s2 = level_prob @ (levels / level_mean - 1)**2
classical_pmf = sum(w * poisson.pmf(photon_numbers, 5 * e / level_mean)
                    for w, e in zip(level_prob, levels))
fixed_pmf = np.zeros(7)
fixed_pmf[6] = 1.0
cases = [("fluctuating classical", classical_pmf, energy_s2),
         ("steady Poisson", poisson.pmf(photon_numbers, 5.0), 0.0),
         ("fixed photon number 6", fixed_pmf, -1 / 6)]
print("Exact small test: 3 pulses, absorption probabilities 0.2 and 0.3")
for name, pmf, s2 in cases:
    na, nb, va, cab, cnest = count_moments(pmf, [0.2] * 3, [0.3] * 3)
    assert abs(va / na**2 - (1 / na + s2 / 3)) < 1e-9
    assert abs(cab / (na * nb) - s2 / 3) < 1e-9
    assert abs(cnest / (na * (na + nb)) - (1 / (na + nb) + s2 / 3)) < 1e-9
    print(f" {name}: s^2={s2:.4f}, N_a={na:.2f}, "
          f"rel.var={va/na**2:.4f}, rel.cov={cab/(na*nb):.4f}")
    # unequal weights
    wa, wb = np.array([0.3, 0.2, 0.1, 0.0]), np.array([0.0, 0.1, 0.25, 0.3])
    na, nb, va, cab, _ = count_moments(pmf, wa, wb)
    assert abs(va / na**2 - 1 / na - s2 * (wa @ wa) / wa.sum()**2) < 1e-9
    assert abs(cab / (na * nb) - s2 * (wa @ wb) / (wa.sum() * wb.sum())) < 1e-9
    # partly shared pulses: a sees three, b sees two, one is common
    na, nb, _, cab, _ = count_moments(pmf, [.2, .2, .2, 0], [0, 0, .3, .3])
    assert abs(cab / (na * nb) - s2 * 1 / (3 * 2)) < 1e-9

# ---------- EUV contact-hole example (round, rough typical inputs) ----------
wavelength_nm, dose_mJ_cm2 = 13.5, 30.0
diameter_nm, thickness_nm, absorption_per_um = 20.0, 30.0, 5.0
slit_mm, speed_mm_s, rate_kHz, s = 1.6, 320.0, 50.0, 0.05
photon_J = const.h * const.c / (wavelength_nm * 1e-9)
fluence_nm2 = dose_mJ_cm2 * 10 * 1e-18 / photon_J
area_nm2 = math.pi * diameter_nm**2 / 4
optical_depth = absorption_per_um * 1e-3 * thickness_nm
absorbed_fraction = -math.expm1(-optical_depth)
N = fluence_nm2 * area_nm2 * absorbed_fraction
K = round(slit_mm / speed_mm_s * rate_kHz * 1e3)
shot, common = 1 / N, s**2 / K
rho = common / (shot + common)
m_star = K / (s**2 * N)
print(f"Wavelength {wavelength_nm} nm; photon energy "
      f"{photon_J/const.e:.2f} eV; local dose {dose_mJ_cm2:.0f} mJ/cm2")
print(f"Hole diameter {diameter_nm:.0f} nm, area {area_nm2:.1f} nm2; "
      f"resist {thickness_nm:.0f} nm, absorption {absorption_per_um:.1f} /um")
print(f"Slit {slit_mm} mm, scan {speed_mm_s:.0f} mm/s, rate "
      f"{rate_kHz:.0f} kHz: K = {K} pulses; s = {100*s:.1f} %")
print(f"Incident photons: {fluence_nm2:.2f} per nm2, "
      f"{fluence_nm2*area_nm2:.0f} per hole")
print(f"Absorbed fraction {absorbed_fraction:.4f}; N = {N:.1f} photons")
print(f"Shot term 1/N = {shot:.3e}; common term s^2/K = {common:.3e}")
print(f"Relative sigma: shot {100*shot**.5:.3f} %, common "
      f"{100*common**.5:.3f} %, total {100*(shot+common)**.5:.3f} %")
print(f"Correlation coefficient of two holes = {rho:.5f}")
print(f"Terms equal at N = {K/s**2:.3e} photons, or m* = {m_star:.1f} holes")

# ---------- simulation drawing each pulse energy and each count ----------
rng = np.random.default_rng(20)
exposures, holes = 20000, 400
pulse_energy = rng.gamma(1 / s**2, s**2, size=(exposures, K))
relative_dose = pulse_energy.mean(axis=1)
counts = rng.poisson(N * relative_dose[:, None], size=(exposures, holes))
sim_var = counts.var(axis=0, ddof=1).mean() / N**2
half_a = counts[:, :holes // 2].mean(axis=1) / N
half_b = counts[:, holes // 2:].mean(axis=1) / N
sim_cov = np.cov(half_a, half_b)[0, 1]
other_cov = np.cov(half_a, np.roll(half_b, 1))[0, 1]
sim_mean_var = (0.5 * (half_a + half_b)).var(ddof=1)
mean_var = 1 / (holes * N) + common
# tolerances are several standard errors of the finite sample
assert abs(sim_var / (shot + common) - 1) < 0.003
assert abs(sim_cov / common - 1) < 0.07
assert abs(other_cov) < 0.05 * common
assert abs(sim_mean_var / mean_var - 1) < 0.05
print(f"Simulation: {exposures} exposures of {holes} holes")
print(f" relative variance of one hole: {sim_var:.4e} "
      f"(formula {shot+common:.4e})")
print(f" relative covariance, same pulses: {sim_cov:.3e} "
      f"(formula {common:.3e})")
print(f" relative covariance, different pulses: {other_cov:.1e}")
print(f" relative variance of {holes}-hole mean: {sim_mean_var:.3e} "
      f"(formula {mean_var:.3e})")

# ---------- failure when the count is at or below a threshold ----------
threshold = math.floor(0.8 * N)
p_steady = poisson.cdf(threshold, N)
b = N * poisson.pmf(threshold, N) / p_steady
h = 1e-4
b_numeric = -(math.log(poisson.cdf(threshold, N * (1 + h)))
              - math.log(poisson.cdf(threshold, N * (1 - h)))) / (2 * h)
assert abs(b_numeric / b - 1) < 1e-3
nodes, weights = np.polynomial.hermite_e.hermegauss(40)
weights = weights / weights.sum()
p_given_dose = poisson.cdf(threshold, N * (1 + common**0.5 * nodes))
p_single = weights @ p_given_dose
p_pair = weights @ p_given_dose**2
# gamma pulse energies: the mixed count is exactly negative binomial
r = 1 / common
gamma_single = nbinom.cdf(threshold, r, r / (r + N))
first = np.arange(threshold + 1)
gamma_pair = np.sum(nbinom.pmf(first, r, r / (r + N))
                    * nbinom.cdf(threshold, r + first, (r + N) / (r + 2 * N)))
rise, excess = p_single / p_steady, p_pair / p_single**2
rise_estimate, excess_estimate = math.exp(b*b*common/2), math.exp(b*b*common)
assert abs(gamma_single / p_single - 1) < 0.01
assert abs(gamma_pair / p_pair - 1) < 0.01
# the estimates drop the curvature of ln p, a correction near one percent
assert abs(rise_estimate / rise - 1) < 0.02
assert abs(excess_estimate / excess - 1) < 0.02
print(f"Failure threshold: {threshold} photons; sensitivity b = {b:.1f}")
print(f"Failure probability: steady pulses {p_steady:.3e}, "
      f"fluctuating pulses {p_single:.3e}")
print(f"Rise of failure rate: {rise:.3f} (estimate {rise_estimate:.3f})")
print(f"Joint failure probability {p_pair:.3e}; independent product "
      f"{p_single**2:.3e}")
print(f"Joint excess factor: {excess:.3f} (estimate {excess_estimate:.3f})")

# ---------- sizes of effects left out of the example ----------
print("Effects left out (relative variances unless stated):")
position = np.arange(-150, 150) + 0.5
profile = np.clip((150 - np.abs(position)) / 50, 0, 1)
K_eff = profile.sum()**2 / (profile @ profile)
print(f" trapezoid slit, same half-height width: effective K = {K_eff:.1f}, "
      f"common term {s**2/K_eff:.2e}")
pulse_step_um = slit_mm * 1e3 / K
offset_mm = 0.8
shift = round(offset_mm * 1e3 / pulse_step_um)
shared = len(set(range(K)) & set(range(shift, K + shift)))
print(f" scan step per pulse {pulse_step_um:.2f} um; holes {offset_mm} mm "
      f"apart along scan share {shared} pulses, rel.cov {s**2*shared/K**2:.2e}")
lag = np.abs(np.subtract.outer(np.arange(K), np.arange(K)))
for serial in (0.2, -0.2):
    factor = K * (serial**lag).mean()
    assert abs(factor / ((1 + serial) / (1 - serial)) - 1) < 0.01
    print(f" serial pulse correlation {serial:+.1f} per step (geometric): "
          f"common term times {factor:.3f}")
bandwidth, duration_ns = 0.02, 50.0
coherence_fs = wavelength_nm * 1e-9 / (const.c * bandwidth) * 1e15
modes = duration_ns * 1e6 / coherence_fs
print(f" chaotic light, {100*bandwidth:.0f} % bandwidth, {duration_ns:.0f} ns "
      f"pulse: coherence time {coherence_fs:.2f} fs, term {1/(modes*K):.1e}")
dose_error = 0.002
print(f" residual common dose error {100*dose_error:.1f} %: "
      f"{dose_error**2:.1e}")
log_slope = optical_depth * math.exp(-optical_depth) / absorbed_fraction
slope_numeric = (math.log(-math.expm1(-optical_depth * (1 + h)))
                 - math.log(-math.expm1(-optical_depth * (1 - h)))) / (2 * h)
assert abs(slope_numeric / log_slope - 1) < 1e-6
thickness_sigma_nm, atoms_per_nm3 = 0.1, 100.0
print(f" hole-to-hole thickness sigma {thickness_sigma_nm} nm: "
      f"{(log_slope*thickness_sigma_nm/thickness_nm)**2:.1e}")
atoms = atoms_per_nm3 * area_nm2 * thickness_nm
print(f" random placement of {atoms:.2e} equal atoms: "
      f"{log_slope**2/atoms:.1e}")
acid_yield = 3.0
acids = rng.poisson(acid_yield * counts[:, :50])
acid_var = acids.var(axis=0, ddof=1).mean() / (acid_yield * N)**2
acid_formula = (1 + 1 / acid_yield) / N + common
assert abs(acid_var / acid_formula - 1) < 0.01
print(f" Poisson yield of {acid_yield:.0f} acids per photon: acid-count "
      f"variance {acid_formula:.3e} (simulated {acid_var:.3e})")
blur_nm, pitch_nm = 3.0, 40.0
x = np.linspace(-30, 90, 12001)
reach_a = ndtr((diameter_nm - x) / blur_nm) - ndtr(-x / blur_nm)
reach_b = (ndtr((pitch_nm + diameter_nm - x) / blur_nm)
           - ndtr((pitch_nm - x) / blur_nm))
blur_cov = np.sum(reach_a * reach_b) * (x[1] - x[0]) / diameter_nm / N
print(f" Gaussian electron blur {blur_nm:.0f} nm, pitch {pitch_nm:.0f} nm, "
      f"strip model, uniform light: rel.cov {blur_cov:.1e}")
photons_per_pulse = (dose_mJ_cm2 * 1e-3 / K) * (2.6 * slit_mm / 10) / photon_J
print(f" photons per pulse in a 26 mm long slit: {photons_per_pulse:.2e}; "
      f"1/M = {1/photons_per_pulse:.1e} against s^2 = {s**2:.1e}")
print("PASS")
```

It prints:

```
Exact small test: 3 pulses, absorption probabilities 0.2 and 0.3
 fluctuating classical: s^2=0.2080, N_a=3.00, rel.var=0.4027, rel.cov=0.0693
 steady Poisson: s^2=0.0000, N_a=3.00, rel.var=0.3333, rel.cov=0.0000
 fixed photon number 6: s^2=-0.1667, N_a=3.60, rel.var=0.2222, rel.cov=-0.0556
Wavelength 13.5 nm; photon energy 91.84 eV; local dose 30 mJ/cm2
Hole diameter 20 nm, area 314.2 nm2; resist 30 nm, absorption 5.0 /um
Slit 1.6 mm, scan 320 mm/s, rate 50 kHz: K = 250 pulses; s = 5.0 %
Incident photons: 20.39 per nm2, 6405 per hole
Absorbed fraction 0.1393; N = 892.2 photons
Shot term 1/N = 1.121e-03; common term s^2/K = 1.000e-05
Relative sigma: shot 3.348 %, common 0.316 %, total 3.363 %
Correlation coefficient of two holes = 0.00884
Terms equal at N = 1.000e+05 photons, or m* = 112.1 holes
Simulation: 20000 exposures of 400 holes
 relative variance of one hole: 1.1316e-03 (formula 1.1308e-03)
 relative covariance, same pulses: 1.016e-05 (formula 1.000e-05)
 relative covariance, different pulses: 9.1e-09
 relative variance of 400-hole mean: 1.293e-05 (formula 1.280e-05)
Failure threshold: 713 photons; sensitivity b = 183.0
Failure probability: steady pulses 2.917e-10, fluctuating pulses 3.433e-10
Rise of failure rate: 1.177 (estimate 1.182)
Joint failure probability 1.636e-19; independent product 1.178e-19
Joint excess factor: 1.388 (estimate 1.398)
Effects left out (relative variances unless stated):
 trapezoid slit, same half-height width: effective K = 267.9, common term 9.33e-06
 scan step per pulse 6.40 um; holes 0.8 mm apart along scan share 125 pulses, rel.cov 5.00e-06
 serial pulse correlation +0.2 per step (geometric): common term times 1.497
 serial pulse correlation -0.2 per step (geometric): common term times 0.668
 chaotic light, 2 % bandwidth, 50 ns pulse: coherence time 2.25 fs, term 1.8e-10
 residual common dose error 0.2 %: 4.0e-06
 hole-to-hole thickness sigma 0.1 nm: 9.5e-06
 random placement of 9.42e+05 equal atoms: 9.1e-07
 Poisson yield of 3 acids per photon: acid-count variance 1.504e-03 (simulated 1.503e-03)
 Gaussian electron blur 3 nm, pitch 40 nm, strip model, uniform light: rel.cov 5.7e-11
 photons per pulse in a 26 mm long slit: 3.39e+12; 1/M = 2.9e-13 against s^2 = 2.5e-03
PASS
```
